# Complete reflection by an attractive point scatterer in a two-mode wire, part 1

(Sections cited here and not found follow in the second part.)

## First half: from one mode to complete reflection

### What a one-mode calculation misses

Take a fin of an InGaAs-like semiconductor, 30 nm wide, with one attractive centre in it. Electrons arrive in the lowest transverse mode, with too little energy to travel in the second. It is tempting to drop the second mode, since it carries no current. For the example below, at an electron energy of 31.89 meV, this gives a transmission of 0.945. When the second mode is kept, the transmission at the same energy is zero.

The dropped mode cannot carry charge away, but it can hold charge near the scatterer. An attractive centre can bind an electron in that mode, and this stored wave acts back on the travelling one. The task is to find when this reaction stops the current completely.

### The wire and its units

Let $x$ run along the wire and $y$ across it, with hard walls at $y=0$ and $y=W$. Electrons have an isotropic effective mass $m$, and they scatter elastically, without interacting with each other. The motion along the height of the fin stays in its lowest level, from which all energies are counted. With
$$g=\frac{\hbar^2}{m},$$
the wave equation for a point centre of strength $\gamma$ at $(0,y_0)$ is
$$\left[-\frac g2\left(\partial_x^2+\partial_y^2\right)+\gamma\,\delta(x)\delta(y-y_0)\right]\Psi=E\Psi .$$
The strength $\gamma$ has the unit energy times area and is negative for attraction. The transverse modes and their thresholds are
$$\varphi_n(y)=\sqrt{\frac2W}\sin\frac{n\pi y}{W},\qquad E_n=\frac g2\left(\frac{n\pi}{W}\right)^2 .$$
Write $\Psi=\sum_n\psi_n(x)\varphi_n(y)$, multiply the wave equation by $\varphi_n$ and integrate over $y$. Orthonormality of the modes leaves
$$-\frac g2\psi_n''+E_n\psi_n+\delta(x)\sum_m V_{nm}\psi_m=E\psi_n,\qquad V_{nm}=\gamma\,\varphi_n(y_0)\varphi_m(y_0).$$
The model keeps $n=1,2$. This cut belongs to its definition; the second half examines what further modes do. For now I let $V_{11}$, $V_{22}$ and $V_{12}=V_{21}$ be any real numbers with the unit energy times length, because the zero does not need the special point form.

The delta function is turned into a matching condition by integrating the mode equation from $-\eta$ to $\eta$ and letting $\eta\to0$. The terms without a delta function or a second derivative vanish, since $\psi_n$ stays finite. What remains is
$$-\frac g2\left[\psi_n'(0^+)-\psi_n'(0^-)\right]+\sum_mV_{nm}\psi_m(0)=0,$$
or
$$\psi_n'(0^+)-\psi_n'(0^-)=\frac2g\sum_mV_{nm}\psi_m(0). \tag{1}$$
The functions $\psi_n$ themselves are continuous: a step in $\psi_n$ would put a derivative of a delta function into $\psi_n''$, with nothing to balance it.

For the example take the rough mass $0.045\,m_e$, which gives $g=1.6933$ eV nm². With $W=30$ nm,
$$E_1=\frac{1.6933\,\pi^2}{2\times900}\ \text{eV}=9.285\ \text{meV},\qquad E_2=4E_1=37.139\ \text{meV}.$$
The centre sits at $y_0=W/4=7.5$ nm and has $\gamma=-2$ eV nm². A well 80 meV deep over 5 nm × 5 nm has the same integrated strength. At this position $\varphi_1^2=(2/30)(1/2)=1/30$ nm$^{-1}$ and $\varphi_2^2=2/30=1/15$ nm$^{-1}$, so that
$$V_{11}=-0.06667,\qquad V_{12}=-0.09428,\qquad V_{22}=-0.13333\ \text{eV nm}.$$

### Stage one: the travelling mode alone

Keep $\psi_1$ and drop $\psi_2$. For $E>E_1$ define $k=\sqrt{2(E-E_1)/g}>0$. A wave of unit amplitude arrives from the left:
$$\psi_1=e^{ikx}+re^{-ikx}\ (x<0),\qquad \psi_1=te^{ikx}\ (x>0).$$
Continuity gives $1+r=t$. The slopes at the origin are $ikt$ on the right and $ik(1-r)$ on the left. Their difference is
$$ik(t-1+r)=ik(t-1+t-1)=2ik(t-1).$$
Equation (1) then reads $2ik(t-1)=(2/g)V_{11}t$, so
$$t=\frac{igk}{igk-V_{11}}=\frac1{1+iV_{11}/(gk)},\qquad T=|t|^2=\frac1{1+(V_{11}/gk)^2}. \tag{2}$$
The second form of $t$ follows on dividing numerator and denominator by $igk$ and using $-1/i=i$.

Two limits check this. For $V_{11}\to0$ the wave passes freely. For $k\to0$ at fixed $V_{11}\ne0$ the transmission goes to zero, because $|V_{11}|/(gk)$ then grows without bound: a very slow wave is turned back by a centre of any fixed strength. That zero sits at the threshold $E_1$. At every energy above $E_1$ equation (2) gives $T>0$, whatever the sign of $V_{11}$. One mode with one delta function cannot produce complete reflection at a finite speed.

### Stage two: the closed mode alone

Now keep $\psi_2$ and drop $\psi_1$. For $E<E_2$ the free equation has the solutions $e^{\pm\kappa x}$ with $\kappa=\sqrt{2(E_2-E)/g}>0$. A wave that stays finite on both sides and is continuous at the origin is
$$\psi_2=b\,e^{-\kappa|x|}.$$
Its slope is $-\kappa b$ just to the right and $+\kappa b$ just to the left, so the jump is $-2\kappa b$. Equation (1) gives $-2\kappa b=(2/g)V_{22}b$, or
$$(V_{22}+g\kappa)\,b=0 . \tag{3}$$
A nonzero $b$ needs $g\kappa=-V_{22}$, which is possible for $V_{22}<0$. Since $E=E_2-g\kappa^2/2$, the bound level lies at
$$E_r=E_2-\frac{V_{22}^2}{2g}. \tag{4}$$
As $V_{22}\to0^-$ it rises to the threshold and its size $1/\kappa$ diverges.

In the example $V_{22}^2/(2g)=0.13333^2/3.3866=0.005249$ eV, so the level lies 5.249 meV below $E_2$, at $E_r=31.889$ meV. Diagonalizing the mode-2 equation on a lattice of spacing 0.2 nm, with the delta function placed on one site, gives 31.890 meV. The level lies above $E_1$. An electron in it therefore has enough energy to travel in mode 1, and it stays bound as long as nothing connects the two modes.

### Stage three: both modes together

Let $E_1<E<E_2$. Mode 1 is open and has the form used in stage one. Mode 2 is closed and has no incoming part, so it has the form used in stage two. At the origin $\psi_1(0)=t$ and $\psi_2(0)=b$. With the slope jumps found above, and after multiplication by $g/2$, equation (1) becomes
$$igk(t-1)=V_{11}t+V_{12}b, \tag{5}$$
$$(V_{22}+g\kappa)\,b=-V_{12}t. \tag{6}$$
Equation (6) follows from $-g\kappa b=V_{12}t+V_{22}b$. It describes a bound-state problem driven by the travelling wave. Equation (5) describes a travelling wave that receives a slope jump from the stored wave.

When $V_{22}+g\kappa\ne0$, solve (6) for $b$ and insert the result into (5):
$$igk(t-1)=\left[V_{11}-\frac{V_{12}^2}{V_{22}+g\kappa}\right]t .$$
This is the one-mode equation with $V_{11}$ replaced by
$$V_{\rm eff}(E)=V_{11}-\frac{V_{12}^2}{V_{22}+g\kappa},\qquad t=\frac1{1+iV_{\rm eff}/(gk)}. \tag{7}$$

Several limits can be read off. For $V_{12}=0$ equation (2) returns. For a second threshold far above the energy, $g\kappa$ is large and the correction falls as $V_{12}^2/(g\kappa)$; dropping the closed mode is then justified. The neglect fails when $V_{22}+g\kappa$ becomes small, and for $V_{22}<0$ this can happen however weak the coupling is.

Flux conservation is a further check. With the real number $u=V_{\rm eff}/(gk)$, equation (7) gives $t=1/(1+iu)$ and $r=t-1=-iu/(1+iu)$, so
$$|t|^2+|r|^2=\frac{1+u^2}{1+u^2}=1 .$$
The closed mode takes no share. The current in mode $n$ is proportional to the imaginary part of $\psi_n^*\psi_n'$, and for $be^{-\kappa|x|}$ this product is $\mp\kappa|b|^2e^{-2\kappa|x|}$, which is real.

### The zero

Equation (7) suggests that $t$ vanishes where $V_{\rm eff}$ diverges. The elimination divided by $V_{22}+g\kappa$, however, so this point must be treated with (5) and (6) themselves.

Suppose first that $V_{22}+g\kappa=0$ and $V_{12}\neq0$. Equation (6) becomes $0=-V_{12}t$, hence $t=0$. Equation (5) then gives $-igk=V_{12}b$, so
$$t=0,\qquad r=-1,\qquad b=-\frac{igk}{V_{12}} . \tag{8}$$

Now suppose instead that $t=0$ at some energy with $E_1<E<E_2$. Equation (5) gives $V_{12}b=-igk$. Because $k>0$, neither $V_{12}$ nor $b$ can be zero. Equation (6) reduces to $(V_{22}+g\kappa)b=0$, and since $b\ne0$ this requires $g\kappa=-V_{22}$. As $E$ runs through the open window, $\kappa$ falls steadily from $\sqrt{2(E_2-E_1)/g}$ to zero. There is therefore one zero if
$$V_{12}\ne0,\qquad V_{22}<0,\qquad |V_{22}|<\sqrt{2g(E_2-E_1)}, \tag{9}$$
and none otherwise. The last condition says that $E_r>E_1$. The zero lies at the $E_r$ of equation (4), whatever the values of $V_{11}$ and $V_{12}\neq 0$.

The wave at this energy shows the mechanism. On the left, $\psi_1=e^{ikx}-e^{-ikx}=2i\sin kx$ is a standing wave with a node at the scatterer. On the right $\psi_1=0$. The slope drops from $2ik$ to zero at the origin. The mode's own term $V_{11}\psi_1(0)$ cannot make this jump, because $\psi_1(0)=0$. The stored wave makes it: $(2/g)V_{12}b=-2ik$.

The node also explains the energy. The closed mode is driven by $V_{12}\psi_1(0)$, and this drive is zero. The closed mode must then satisfy its own bound-state equation (3) as if it were uncoupled. Its amplitude is fixed by the slope jump that mode 1 needs.

The same result can be put in terms of interference. The scatterer sends out waves of equal amplitude $t-1=r$ to both sides. At $E_r$ this amplitude is $V_{12}b/(igk)=-1$. The forward part cancels the incoming wave, and the backward part carries the whole current back.

In the example,
$$\kappa=\frac{0.13333}{1.6933}=0.07874\ \text{nm}^{-1},\qquad k=\sqrt{\frac{2(0.031889-0.009285)}{1.6933}}=0.16340\ \text{nm}^{-1},$$
$$|b|=\frac{1.6933\times0.16340}{0.09428}=2.935 .$$
The stored wave reaches $1/\kappa=12.7$ nm to each side. Its norm is $\int|b|^2e^{-2\kappa|x|}dx=|b|^2/\kappa\approx109$ nm, which is as much as the incoming wave of unit density holds in 109 nm of wire.

These statements were tested without the delta function. The centre was replaced by a square well 0.001 nm long with the same integrated strengths, and both modes were carried through it by matrix exponentials. The zero appeared at 31.8898 meV, and $b$ agreed with (8) to within one per cent of its value.

### Removing the causes one at a time

**No coupling.** For $V_{12}=0$ the bound level stays where it is, at an energy where mode 1 can travel, but the travelling wave does not feel it. With $v=V_{11}/(gk)=-0.2409$ at $E_r$, equation (2) gives $T=1/(1+0.2409^2)=0.945$. The short well with its off-diagonal strengths set to zero reproduces this value. A bound level alone does not reflect.

**Repulsion.** For $V_{22}>0$ the sum $V_{22}+g\kappa$ is positive throughout the window. The closed mode is still excited, but $V_{\rm eff}$ stays finite and so $t\neq0$.

**Too much attraction.** If $V_{22}$ violates the last condition in (9), the level lies below $E_1$, where no wave can travel. For the present wire and position the two-mode point model gives the limit $|\gamma|=\sqrt{2g(E_2-E_1)}/\varphi_2^2=4.607$ eV nm². Further closed modes, treated in the second half, lower it: for a strip 5 nm wide it is about 3.1 eV nm². Attraction is thus necessary in this model, but too much of it pushes the level out of the window. A centre of finite size can hold further levels: in the strip a second level of the closed modes drops below $E_2$ at about 6.6 eV nm².

The last two cases were also tested with the short well, once with all strengths reversed in sign and once with all of them tripled, which means $\gamma=-6$ eV nm². The real function whose roots are the zeros of $t$ kept one sign at 300 energies spread over the window. For the original strengths it changes sign at $E_r$.

## Second half: line shape, lifetime and limits of the model

### Symbols and results carried over

The wire has thresholds $E_1<E_2$ and $g=\hbar^2/m$. Between the thresholds, mode 1 travels with $k=\sqrt{2(E-E_1)/g}$ and mode 2 decays with $\kappa=\sqrt{2(E_2-E)/g}$. The scatterer has strengths $V_{nm}$, and the amplitudes at its position are $t$ in mode 1 and $b$ in mode 2. They obey
$$igk(t-1)=V_{11}t+V_{12}b,\qquad (V_{22}+g\kappa)b=-V_{12}t,$$
which give
$$t=\frac{1}{1+iV_{\rm eff}/(gk)},\qquad V_{\rm eff}=V_{11}-\frac{V_{12}^2}{D},\qquad D=V_{22}+g\kappa .$$
For $V_{12}\ne0$ and $V_{22}<0$ the transmission vanishes at $E_r=E_2-V_{22}^2/(2g)$, provided that $E_r>E_1$. In the example $g=1.6933$ eV nm², $E_1=9.285$ meV, $E_2=37.139$ meV and $E_r=31.889$ meV. The strengths are $V_{11}=-0.06667$, $V_{12}=-0.09428$ and $V_{22}=-0.13333$ eV nm, from $\gamma=-2$ eV nm² at a quarter of the 30 nm width.

In the two-mode model with a delta-function centre, transmission between the thresholds vanishes only at the bound level $E_r$ of the closed mode, provided that this level lies above $E_1$ and is coupled to the travelling mode. What remains is the line shape, the lifetime of the quasi-bound state, and the effects of a finite centre, further closed modes, temperature and a real fin.
